# Diamagnetic Shift of an Inversion-Layer Subband in an In-Plane Magnetic Field: a program that tests the result

```python
# RESULT UNDER TEST: a magnetic field B in the plane of an inversion layer raises
# the bottom of a subband by e^2 B^2 Var(z) / (2 m_t), to order B^2, at fixed
# confining potential. For the Fang-Howard state psi ~ z exp(-b z/2) the
# variance is 3/b^2, so the rise is 3 e^2 B^2 / (2 m_t b^2).
# z: depth from the oxide; m_z, m_t: masses normal to and in the plane;
# N_s, N_depl: sheet densities of electrons and of depletion charge.
# Numerical work uses nm and meV; the derived formulas are evaluated in SI.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import airy, ai_zeros

# ---- example parameters (rough values for (100) silicon at low temperature)
mz, mt, eps_si, eps_ox, valleys = 0.916, 0.19, 11.7, 3.9, 2
ns_cm, nd_cm, na_cm = 1.0e12, 1.2e11, 1.0e15
field, temperature, mobility_cm = 10.0, 4.2, 1.0e4
barrier_meV, m_oxide, tilt_deg = 3100.0, 0.5, 1.0

q, hbar, m0 = sc.e, sc.hbar, sc.m_e
eps = eps_si * sc.epsilon_0
meV = 1e-3 * q
kin0 = hbar**2 / (2 * m0) / meV * 1e18          # meV nm^2
kz, kt = kin0 / mz, kin0 / mt
coulomb = q**2 / eps / meV * 1e9                 # e^2/eps in meV nm
ns, nd = ns_cm * 1e-14, nd_cm * 1e-14            # nm^-2


def inverse_area(B):
    """e B / hbar in nm^-2."""
    return q * B / hbar * 1e-18


# ---- derived formulas in SI
b_si = (12 * mz * m0 * q**2 * (nd_cm + 11 * ns_cm / 32) * 1e4
        / (hbar**2 * eps)) ** (1 / 3)
b = b_si * 1e-9


def fang_howard_shift(B):
    return 3 * q**2 * B**2 / (2 * mt * m0 * b_si**2) / meV


# ---- grid with a hard wall at z = 0
h, npts = 0.025, 1600
z = h * np.arange(1, npts + 1)


def solve(potential, last=0, k=0.0, beta=0.0, origin=0.0, mass_kin=kz,
          vectors=False):
    diagonal = 2 * mass_kin / h**2 + potential + kt * (k + beta * (z - origin))**2
    off = np.full(npts - 1, -mass_kin / h**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=not vectors,
                            select='i', select_range=(0, last))


def bottom(potential, B, n=0, origin=0.0):
    """Minimum of subband n over k, found numerically."""
    beta = inverse_area(B)
    found = minimize_scalar(
        lambda k: solve(potential, n, k, beta, origin)[n],
        bounds=(-20 * beta, 10 * beta), method='bounded',
        options={'xatol': 1e-8})
    return found.x, found.fun


def moments(density):
    mean = h * np.sum(z * density)
    return mean, h * np.sum((z - mean)**2 * density)


def hartree_potential(density):
    """Poisson equation integrated twice; zero at the interface."""
    cumulative = h * (np.cumsum(density) - density / 2)
    beyond = 1 - cumulative
    return coulomb * ns * h * (np.cumsum(beyond) - beyond / 2 + 0.5)


depletion = coulomb * nd * z


def self_consistent(external, exchange=False, waves=(0.0,), weights=(1.0,),
                    beta=0.0, centre=0.0):
    density = b**3 / 2 * z**2 * np.exp(-b * z)
    for _ in range(400):
        potential = external + hartree_potential(density)
        if exchange:
            potential = potential - coulomb / (4 * np.pi) * np.cbrt(
                3 * ns * density / (np.pi * valleys))
        new = np.zeros(npts)
        for k, w in zip(waves, weights):
            vec = solve(potential, 0, k, beta, centre, vectors=True)[1][:, 0]
            new += w * vec**2 / h
        change = np.max(np.abs(new - density))
        if change < 1e-9:
            break
        density = density + 0.4 * (new - density)
    assert change < 1e-9
    return potential, density


# ---- test: moments of the Fang-Howard density by symbolic integration
zs, bs = sp.symbols('z b', positive=True)
rho = bs**3 / 2 * zs**2 * sp.exp(-bs * zs)
m_0, m_1, m_2 = [sp.integrate(zs**p * rho, (zs, 0, sp.oo)) for p in range(3)]
assert sp.simplify(m_0 - 1) == 0
assert sp.simplify(m_1 - 3 / bs) == 0
assert sp.simplify(m_2 - 12 / bs**2) == 0
mean_fh, var_fh = float(m_1.subs(bs, b)), float((m_2 - m_1**2).subs(bs, b))


# ---- test: energy terms and the variational b, built from the wave function
def trial_terms(bb):
    psi = np.sqrt(bb**3 / 2) * z * np.exp(-bb * z / 2)
    slope = np.diff(np.concatenate(([0.0], psi, [0.0]))) / h
    kinetic = kz * h * np.sum(slope**2)
    return (kinetic, h * np.sum(depletion * psi**2),
            h * np.sum(hartree_potential(psi**2) * psi**2))


def trial_energy(bb):
    kinetic, depl, hart = trial_terms(bb)
    return kinetic + depl + hart / 2


t_fh, d_fh, s_fh = trial_terms(b)
assert abs(t_fh / (kz * b**2 / 4) - 1) < 1e-3
assert abs(d_fh / (3 * coulomb * nd / b) - 1) < 1e-3
assert abs(s_fh / (33 * coulomb * ns / (16 * b)) - 1) < 1e-3
b_search = minimize_scalar(trial_energy, bounds=(0.3, 3.0), method='bounded',
                           options={'xatol': 1e-7}).x
assert abs(b_search / b - 1) < 1e-3

# ---- test: the well whose exact ground state is the Fang-Howard function
exact_well = -kz * b / z
e_exact = solve(exact_well)[0]
assert abs(e_exact / (-kz * b**2 / 4) - 1) < 2e-3
B_test = 1.0
k_min, e_min = bottom(exact_well, B_test)
rise_diag, rise_formula = e_min - e_exact, fang_howard_shift(B_test)
assert abs(rise_diag / rise_formula - 1) < 5e-3
assert abs(k_min / (-inverse_area(B_test) * 3 / b) - 1) < 1e-2
# at k = 0 the second moment appears instead of the variance
rise_k0 = solve(exact_well, beta=inverse_area(B_test))[0] - e_exact
assert abs(rise_k0 / (kt * inverse_area(B_test)**2 * 12 / b**2) - 1) < 2e-2
# moving the gauge origin moves k but not the energy
k_moved, e_moved = bottom(exact_well, B_test, origin=7.0)
assert abs(e_moved - e_min) < 1e-3 * rise_diag
assert abs((k_moved - k_min) / (7 * inverse_area(B_test)) - 1) < 1e-2

# ---- test: the general law on two subbands of the self-consistent well
well, dens = self_consistent(depletion)
energies, vecs = solve(well, 59, vectors=True)
mean_h, var_h = moments(dens)
variances = []
for n in (0, 1):
    mean_n, var_n = moments(vecs[:, n]**2 / h)
    variances.append(var_n)
    k_n, e_n = bottom(well, 0.5, n)
    predicted = kt * inverse_area(0.5)**2 * var_n
    assert abs((e_n - energies[n]) / predicted - 1) < 1e-2
    assert abs(k_n / (-inverse_area(0.5) * mean_n) - 1) < 1e-2
energy_h = energies[0] - 0.5 * h * np.sum(hartree_potential(dens) * dens)
energy_fh = trial_energy(b)
assert energy_h < energy_fh                      # variational principle

# ---- test: extra B^2 term away from the bottom, second-order sum
k_fermi = np.sqrt(2 * np.pi * ns / valleys)
e_fermi = kt * k_fermi**2


def edge_term(B):
    beta = inverse_area(B)
    e_p, e_m, e_0 = [solve(well, k=s * k_fermi, beta=beta, origin=mean_h)[0]
                     for s in (1, -1, 0)]
    return (e_p + e_m) / 2 - e_0 - e_fermi


z_n0 = vecs[:, 1:].T @ (z * vecs[:, 0])
pert = -(2 * kt * k_fermi * inverse_area(2.0))**2 * np.sum(
    z_n0**2 / (energies[1:] - energies[0]))
assert abs(edge_term(2.0) / pert - 1) < 1e-2

# ---- triangular well: Airy state against the Fang-Howard state
a1 = ai_zeros(1)[0][0]
airy_m = [quad(lambda x, p=p: x**p * airy(x + a1)[0]**2, 0, 20)[0]
          for p in range(3)]
airy_var = airy_m[2] / airy_m[0] - (airy_m[1] / airy_m[0])**2
assert abs(airy_var / (4 * a1**2 / 45) - 1) < 1e-6
b_tri = minimize_scalar(lambda x: x**2 / 4 + 3 / x, bounds=(0.5, 5),
                        method='bounded', options={'xatol': 1e-9})
tri_var_ratio = 3 / b_tri.x**2 / airy_var
tri_energy_ratio = b_tri.fun / (-a1)

# ---- sizes of neglected effects at the example's field
beta10 = inverse_area(field)


def shift_of(variance):
    return kt * beta10**2 * variance


image = (eps_si - eps_ox) / (eps_si + eps_ox) * coulomb / (16 * np.pi * z)
var_image = moments(self_consistent(depletion + image)[1])[1]
var_xc = moments(self_consistent(depletion + image, exchange=True)[1])[1]

n_ox = 60                                        # oxide side of the grid
zz = h * np.arange(-n_ox, npts + 1)
mid = np.concatenate(([zz[0] - h / 2], zz + h / 2))
kin_mid = np.where(mid < 0, kin0 / m_oxide, kz)
pot = np.concatenate((np.full(n_ox, barrier_meV), [barrier_meV / 2], well))
leak = eigh_tridiagonal((kin_mid[:-1] + kin_mid[1:]) / h**2 + pot,
                        -kin_mid[1:-1] / h**2, select='i',
                        select_range=(0, 0))[1][:, 0]**2
var_leak = np.sum(zz**2 * leak) - np.sum(zz * leak)**2

full_shift = bottom(well, field)[1] - energies[0]
angles = np.arange(1, 6) * np.pi / 6             # average over the Fermi disc
resolved, _ = self_consistent(depletion, waves=k_fermi * np.cos(angles),
                              weights=np.sin(angles)**2 / 3,
                              beta=beta10, centre=mean_h)
resolved_shift = bottom(resolved, field)[1] - energies[0]
e_primed = solve(well, mass_kin=kin0 / mt)[0]
assert energies[1] - energies[0] > e_fermi and e_primed - energies[0] > e_fermi

z_depl = nd_cm / na_cm * 1e7                     # nm
bending = q * (nd_cm * 1e4)**2 / (2 * eps * na_cm * 1e6)
surface_field = q * (ns_cm + nd_cm) * 1e4 / eps * 1e-8
zeeman = 2 * sc.physical_constants['Bohr magneton'][0] * field / meV
tilt = hbar * q * field * np.sin(np.radians(tilt_deg)) / (2 * mt * m0) / meV
broadening = hbar * q / (mt * m0 * mobility_cm * 1e-4) / meV
shift = fang_howard_shift(field)

print(f"masses m_z, m_t: {mz}, {mt} m0; valleys {valleys}")
print(f"permittivity Si, oxide: {eps_si}, {eps_ox}")
print(f"N_s = {ns_cm:.2e} cm^-2, N_depl = {nd_cm:.2e} cm^-2")
print(f"acceptors = {na_cm:.1e} cm^-3")
print(f"B = {field:.1f} T, T = {temperature} K")
print(f"N_depl + 11 N_s/32 = {nd_cm + 11 * ns_cm / 32:.4e} cm^-2")
print(f"b formula = {b:.4f} nm^-1; search = {b_search:.4f} nm^-1")
print(f"FH mean depth = {mean_fh:.3f} nm")
print(f"FH variance = {var_fh:.3f} nm^2; spread = {var_fh**0.5:.3f} nm")
print(f"magnetic length = {beta10**-0.5:.3f} nm")
print(f"k at subband bottom = {-beta10 * mean_fh:.5f} nm^-1")
print(f"FH SHIFT = {shift:.4f} meV = {shift * meV:.3e} J")
print(f"FH shift / B^2 = {1e3 * shift / field**2:.4f} ueV/T^2")
print(f"wrong <z^2> value = {4 * shift:.4f} meV")
print(f"exact FH well, {B_test:.0f} T: diagonalized {1e3*rise_diag:.4f} ueV")
print(f"exact FH well, {B_test:.0f} T: formula {1e3*rise_formula:.4f} ueV")
print(f"exact FH well, k=0 rise = {1e3*rise_k0:.4f} ueV")
print(f"triangular well variance FH/Airy = {tri_var_ratio:.3f}")
print(f"triangular well energy FH/Airy = {tri_energy_ratio:.4f}")
print(f"energy per electron FH = {energy_fh:.3f} meV")
print(f"energy per electron Hartree = {energy_h:.3f} meV")
print(f"Hartree mean depth = {mean_h:.3f} nm")
print(f"Hartree variance = {var_h:.3f} nm^2")
print(f"Hartree variance, subband 1 = {variances[1]:.3f} nm^2")
print(f"shift, Hartree variance = {shift_of(var_h):.4f} meV")
print(f"shift, subband 1 = {shift_of(variances[1]):.4f} meV")
print(f"shift, Hartree+image = {shift_of(var_image):.4f} meV")
print(f"shift, Hartree+image+exchange = {shift_of(var_xc):.4f} meV")
print(f"oxide barrier = {barrier_meV/1e3:.1f} eV, mass {m_oxide} m0")
print(f"shift, oxide leakage, hard-wall Hartree potential not re-solved = {shift_of(var_leak):.4f} meV")
print(f"shift, Hartree well, all orders in B = {full_shift:.4f} meV")
print(f"shift, potential re-solved in B = {resolved_shift:.4f} meV")
print(f"Fermi wavevector = {k_fermi:.4f} nm^-1")
print(f"Fermi energy = {e_fermi:.3f} meV")
print(f"extra term at Fermi edge along x = {edge_term(field):.4f} meV")
print(f"next subband above lowest, Hartree = {energies[1]-energies[0]:.2f} meV")
print(f"primed subband above lowest, Hartree = {e_primed-energies[0]:.2f} meV")
print(f"k_B T = {sc.k * temperature / meV:.3f} meV")
print(f"k_B T at 300 K = {sc.k * 300 / meV:.2f} meV")
print(f"Zeeman splitting, g=2 = {zeeman:.3f} meV")
print(f"Landau zero-point, {tilt_deg:.0f} deg tilt = {tilt:.4f} meV")
print(f"mobility = {mobility_cm:.1e} cm^2/Vs")
print(f"broadening hbar/tau = {broadening:.3f} meV")
print(f"depletion width = {z_depl:.0f} nm, bending = {bending:.3f} V")
print(f"depletion curvature part = {100*2*mean_fh/(3*z_depl):.3f} %")
print(f"surface field in Si = {surface_field:.3f} MV/cm")
print(f"oxide field = {surface_field*eps_si/eps_ox:.3f} MV/cm")
print("PASS")
```

Printed output:

```
masses m_z, m_t: 0.916, 0.19 m0; valleys 2
permittivity Si, oxide: 11.7, 3.9
N_s = 1.00e+12 cm^-2, N_depl = 1.20e+11 cm^-2
acceptors = 1.0e+15 cm^-3
B = 10.0 T, T = 4.2 K
N_depl + 11 N_s/32 = 4.6375e+11 cm^-2
b formula = 1.0114 nm^-1; search = 1.0115 nm^-1
FH mean depth = 2.966 nm
FH variance = 2.933 nm^2; spread = 1.713 nm
magnetic length = 8.113 nm
k at subband bottom = -0.04506 nm^-1
FH SHIFT = 0.1357 meV = 2.175e-23 J
FH shift / B^2 = 1.3574 ueV/T^2
wrong <z^2> value = 0.5430 meV
exact FH well, 1 T: diagonalized 1.3567 ueV
exact FH well, 1 T: formula 1.3574 ueV
exact FH well, k=0 rise = 5.4249 ueV
triangular well variance FH/Airy = 1.870
triangular well energy FH/Airy = 1.0592
energy per electron FH = 31.910 meV
energy per electron Hartree = 31.215 meV
Hartree mean depth = 2.792 nm
Hartree variance = 1.971 nm^2
Hartree variance, subband 1 = 7.440 nm^2
shift, Hartree variance = 0.0912 meV
shift, subband 1 = 0.3444 meV
shift, Hartree+image = 0.1052 meV
shift, Hartree+image+exchange = 0.0814 meV
oxide barrier = 3.1 eV, mass 0.5 m0
shift, oxide leakage, hard-wall Hartree potential not re-solved = 0.0875 meV
shift, Hartree well, all orders in B = 0.0898 meV
shift, potential re-solved in B = 0.0777 meV
Fermi wavevector = 0.1772 nm^-1
Fermi energy = 6.300 meV
extra term at Fermi edge along x = -0.1278 meV
next subband above lowest, Hartree = 14.65 meV
primed subband above lowest, Hartree = 14.91 meV
k_B T = 0.362 meV
k_B T at 300 K = 25.85 meV
Zeeman splitting, g=2 = 1.158 meV
Landau zero-point, 1 deg tilt = 0.0532 meV
mobility = 1.0e+04 cm^2/Vs
broadening hbar/tau = 0.609 meV
depletion width = 1200 nm, bending = 1.114 V
depletion curvature part = 0.165 %
surface field in Si = 0.173 MV/cm
oxide field = 0.520 MV/cm
PASS
```
